# Crossing tie lines in a ternary diagram and the reaction between them: test program

```python
"""
Result under test: in an isothermal, isobaric ternary system of fixed-composition
phases, let the segments A-B and C-D cross in the composition triangle. Then
    alpha A + beta B -> gamma C + delta D      (all amounts positive)
is balanced, and its energy dG excludes A-B if dG < 0 and C-D if dG > 0.
With more phases, A-B (each of A and B stable) is a stable tie line exactly when
every crossing pair and every phase lying on A-B gives dG > 0 (ties aside).
Symbols: formulas[j] = atoms of the three elements in one formula unit of phase j,
energies[j] = Gibbs energy per formula unit (eV in the example).
Independent road: linear programming finds the least energy of any phase mixture.
"""
from itertools import combinations, product
from math import gcd
import numpy as np
from scipy.optimize import linprog
from scipy.constants import k, e, torr, bar

GAP = 1e-6   # energy resolution, above the 1e-7 tolerance of the LP solver
det = np.linalg.det


def minimize_energy(composition, formulas, energies):
    result = linprog(energies, A_eq=formulas.T, b_eq=composition,
                     bounds=(0, None), method="highs")
    assert result.status == 0
    return result


def tie_is_stable(i, j, formulas, energies):
    """Definition: no mixture lies below the chord at an interior point."""
    best = minimize_energy(formulas[i] + formulas[j], formulas, energies).fun
    return best > energies[i] + energies[j] - GAP


def balance(a, b, c, d):
    """Amounts for a + beta b -> gamma c + delta d, or None if no crossing."""
    v = np.array([det([b, c, d]), -det([a, c, d]),
                  det([a, b, d]), -det([a, b, c])])
    if np.min(np.abs(v)) < 1e-9:
        return None
    v = v / v[0]
    if v[1] > 0 and v[2] < 0 and v[3] < 0:
        return np.array([1.0, v[1], -v[2], -v[3]])
    return None


def competitors(i, j, formulas, energies):
    """All reactions of phases i + j, per formula unit of i, sorted by energy.
    Entry: (dG, amount of j consumed, product indices, product amounts)."""
    found = []
    others = [m for m in range(len(energies)) if m not in (i, j)]
    for p, q in combinations(others, 2):
        n = balance(formulas[i], formulas[j], formulas[p], formulas[q])
        if n is not None:
            dG = (n[2] * energies[p] + n[3] * energies[q]
                  - energies[i] - n[1] * energies[j])
            found.append((dG, n[1], (p, q), (n[2], n[3])))
    ends = np.array([formulas[i], formulas[j]]).T
    for p in others:
        s = np.linalg.lstsq(ends, formulas[p], rcond=None)[0]
        if np.allclose(ends @ s, formulas[p], atol=1e-9) and min(s) > 1e-9:
            dG = (energies[p] - s @ energies[[i, j]]) / s[0]
            found.append((dG, s[1] / s[0], (p,), (1 / s[0],)))
    return sorted(found)


rng = np.random.default_rng(12)

# Four phases: plane geometry and energy minimization against the reaction.
crossings = 0
while crossings < 150:
    F = rng.uniform(0.1, 3.0, (4, 3))
    G = rng.normal(size=4)
    x = F / F.sum(axis=1)[:, None]
    s, t = np.linalg.solve(np.array([x[1, :2] - x[0, :2],
                                     x[2, :2] - x[3, :2]]).T,
                           x[2, :2] - x[0, :2])
    n = balance(*F)
    assert (n is not None) == (0 < s < 1 and 0 < t < 1)
    if n is None:
        continue
    crossings += 1
    dG = n[2] * G[2] + n[3] * G[3] - n[0] * G[0] - n[1] * G[1]
    g = G / F.sum(axis=1)
    geometric_gap = (1 - t) * g[2] + t * g[3] - (1 - s) * g[0] - s * g[1]
    atoms = n[0] * F[0].sum() + n[1] * F[1].sum()
    assert np.isclose(dG / atoms, geometric_gap, rtol=1e-6, atol=1e-8)
    shifted = G + F @ rng.normal(size=3)      # new elemental references
    dG_shifted = n @ (shifted * np.array([-1, -1, 1, 1]))
    assert np.isclose(dG, dG_shifted, rtol=1e-7, atol=1e-7 * n.max())
    assert tie_is_stable(0, 1, F, G) == (dG > 0)
    assert tie_is_stable(2, 3, F, G) == (dG < 0)

# Many phases: the complete set of reaction signs against minimization.
compounds = [c for c in product(range(4), repeat=3)
             if np.count_nonzero(c) > 1 and gcd(*c) == 1]
stable_count = unstable_count = misleading_count = 0
for _ in range(14):
    chosen = rng.choice(len(compounds), 7, replace=False)
    F = np.vstack([np.eye(3), np.array(compounds, float)[chosen]])
    size = F.sum(axis=1)
    x = F / size[:, None]
    G = -size * (1 - (x**2).sum(axis=1)) * (1 + 0.25 * rng.uniform(-1, 1, 10))
    alive = [j for j in range(10)
             if minimize_energy(F[j], F, G).fun > G[j] - GAP]
    for i, j in combinations(alive, 2):
        reactions = competitors(i, j, F, G)
        predicted = all(r[0] > 0 for r in reactions)
        assert predicted == tie_is_stable(i, j, F, G)
        stable_count += predicted
        unstable_count += not predicted
        misleading_count += (not predicted) and any(
            r[0] > 0 and len(r[2]) == 2 for r in reactions)
assert min(stable_count, unstable_count, misleading_count) > 10

# Worked example; element order Si, M, O. Rough energies near 1000 K.
T = 1000.0
kT = k * T / e
names = ["Si", "M", "O2", "SiO2", "MO2", "MSi2", "MSiO4"]
F = np.array([[1, 0, 0], [0, 1, 0], [0, 0, 2], [1, 0, 2],
              [0, 1, 2], [2, 1, 0], [1, 1, 4]], float)
SI, M, O2, SIO2, MO2, MSI2, SILICATE = range(7)
silicate_binding = -0.1    # MO2 + SiO2 -> MSiO4
G_hf = np.array([0, 0, 0, -7.6, -10.0, -2.0, 0.0])
G_hf[SILICATE] = G_hf[MO2] + G_hf[SIO2] + silicate_binding
F_ti, G_ti = F[:6], np.array([0, 0, 0, -7.6, -7.9, -1.4])

print(f"Random four-phase crossings tested: {crossings}")
print(f"Many-phase pairs: {stable_count} stable, {unstable_count} unstable")
print(f"Unstable pairs that still win some crossing: {misleading_count}")
print(f"Temperature {T:.0f} K, kT = {kT:.4f} eV")
for title, formulas, energies in (("Hf-like", F, G_hf), ("Ti-like", F_ti, G_ti)):
    listing = ", ".join(f"{names[j]} {energies[j]:.1f}"
                        for j in range(3, len(energies)))
    print(f"{title} formation energies (eV/formula): {listing}")
    reactions = competitors(MO2, SI, formulas, energies)
    for dG, silicon, made, amounts in reactions:
        right = " + ".join(f"{a:.2f} {names[p]}" for a, p in zip(amounts, made))
        print(f"  MO2 + {silicon:.2f} Si -> {right}: dG = {dG:+.2f} eV")
    verdict = tie_is_stable(MO2, SI, formulas, energies)
    assert verdict == all(r[0] > 0 for r in reactions)
    print(f"  Si-MO2 tie line stable by minimization: {verdict}")

# The main crossing, its hull gap, and the phases found there.
n = balance(F[MO2], F[SI], F[MSI2], F[SIO2])
mix = n[0] * F[MO2] + n[1] * F[SI]
fractions = mix / mix.sum()
print("Crossing of Si-MO2 and MSi2-SiO2, atomic fractions Si, M, O: "
      + ", ".join(f"{v:.4f}" for v in fractions))
for title, formulas, energies in (("Hf-like", F, G_hf), ("Ti-like", F_ti, G_ti)):
    dG = n @ (energies[[MO2, SI, MSI2, SIO2]] * np.array([-1, -1, 1, 1]))
    result = minimize_energy(mix, formulas, energies)
    present = {j for j, amount in enumerate(result.x) if amount > 1e-6}
    assert present == ({SI, MO2} if dG > 0 else {MSI2, SIO2})
    print(f"  {title}: dG = {dG:+.2f} eV, gap = {dG / mix.sum():+.4f} eV/atom, "
          f"phases {' + '.join(names[j] for j in sorted(present))}")

# A tuned tie: both lines stable; any single energy shift leaves exactly one.
four = [MO2, SI, MSI2, SIO2]
F4, G4 = F[four], G_hf[four].copy()
G4[2] = (G4[0] + n[1] * G4[1] - n[3] * G4[3]) / n[2]
assert tie_is_stable(0, 1, F4, G4) and tie_is_stable(2, 3, F4, G4)
for j, shift in product(range(4), (-1e-3, 1e-3)):
    moved = G4.copy()
    moved[j] += shift
    assert tie_is_stable(0, 1, F4, moved) != tie_is_stable(2, 3, F4, moved)
print(f"Tuned tie (four phases only): G(MSi2) = {G4[2]:.2f} eV")

# Error in the compound energies that the Hf-like verdict can bear.
is_compound = np.count_nonzero(F, axis=1) > 1
bearable = []
for dG, silicon, made, amounts in competitors(MO2, SI, F, G_hf):
    direction = np.zeros(len(G_hf))
    direction[MO2] = 1
    for p in made:
        direction[p] = -1.0 * is_compound[p]
    weight = 1 + sum(a for a, p in zip(amounts, made) if is_compound[p])
    bearable.append((dG / weight, tuple(direction)))
error, direction = min(bearable)
for factor in (0.98, 1.02):
    moved = G_hf + factor * error * np.array(direction)
    assert tie_is_stable(MO2, SI, F, moved) == (factor < 1)
print(f"Hf-like: bearable error in each compound energy = {error:.3f} eV")

# Sizes of neglected effects, against the smallest reaction energy.
margin, _, made, amounts = competitors(MO2, SI, F, G_hf)[0]
silicide_amount = amounts[made.index(MSI2)]
critical_activity = np.exp(-margin / (silicide_amount * kT))
for factor in (0.8, 1.25):
    moved = G_hf.copy()
    moved[MSI2] += kT * np.log(factor * critical_activity)
    assert tie_is_stable(MO2, SI, F, moved) == (factor > 1)
heating, entropy_in_k = 300.0, 1.0
entropy_shift = entropy_in_k * k * heating / e
interface, thickness, volume = 1.0, 3.0, 0.035    # J/m2, nm, nm3 per MO2
interface_shift = interface * 1e-18 / e * volume / thickness
print(f"Smallest Hf-like reaction energy: {margin:.3f} eV per MO2")
print(f"Silicide activity below which it forms: {critical_activity:.3f}")
print(f"Rough entropy {entropy_in_k:.0f} k per MO2, heating {heating:.0f} K: "
      f"{entropy_shift:.3f} eV per MO2")
print(f"Rough interface change {interface:.0f} J/m2, film {thickness:.0f} nm, "
      f"{volume:.3f} nm3 per MO2: {interface_shift:.3f} eV per MO2")
print(f"Film thickness where this equals the margin: "
      f"{thickness * interface_shift / margin:.1f} nm")

# SiO gas (ideal, 1 bar standard state): pressures below which Si attacks oxides.
G_sio = -1.9
F_gas = np.vstack([F, [1, 0, 1]])
attack_mo2 = G_hf[MSI2] + 2 * G_sio - G_hf[MO2]       # MO2 + 4 Si
attack_sio2 = 2 * G_sio - G_hf[SIO2]                # SiO2 + Si
print(f"Rough SiO gas formation energy at 1 bar: {G_sio:.1f} eV")
for oxide, cost, label in ((SIO2, attack_sio2, "SiO2 + Si -> 2 SiO"),
                           (MO2, attack_mo2, "MO2 + 4 Si -> MSi2 + 2 SiO")):
    pressure = np.exp(-cost / (2 * kT))
    for factor in (0.5, 2.0):
        energies = np.append(G_hf, G_sio + kT * np.log(factor * pressure))
        assert tie_is_stable(oxide, SI, F_gas, energies) == (factor > 1)
    print(f"  {label}: dG = {cost:.2f} eV, runs below "
          f"{pressure * bar / torr:.1e} Torr SiO")

# Added oxygen: a stable Si-MO2 tie line still permits an interlayer.
supplied = 10 * F[SI] + 10 * F[MO2] + F[O2]
result = minimize_energy(supplied, F, G_hf)
present = {j for j, amount in enumerate(result.x) if amount > 1e-6}
assert present == {SI, MO2, SILICATE}
oxygen_potential = 2 * result.eqlin.marginals[2]
uptake = G_hf[SILICATE] - G_hf[MO2] - G_hf[SI]       # MO2 + Si + O2 -> MSiO4
assert abs(oxygen_potential - uptake) < 1e-5
print("10 Si + 10 MO2 + 1 O2 gives: " + ", ".join(
    f"{result.x[j]:.2f} {names[j]}" for j in sorted(present)))
print(f"MO2 + Si + O2 -> MSiO4: dG = {uptake:.2f} eV, runs above "
      f"{np.exp(uptake / kT) * bar / torr:.1e} Torr O2")
print("PASS")
```

Printed output:

```
Random four-phase crossings tested: 150
Many-phase pairs: 240 stable, 232 unstable
Unstable pairs that still win some crossing: 166
Temperature 1000 K, kT = 0.0862 eV
Hf-like formation energies (eV/formula): SiO2 -7.6, MO2 -10.0, MSi2 -2.0, MSiO4 -17.7
  MO2 + 1.50 Si -> 0.50 MSi2 + 0.50 MSiO4: dG = +0.15 eV
  MO2 + 3.00 Si -> 1.00 SiO2 + 1.00 MSi2: dG = +0.40 eV
  MO2 + 0.50 Si -> 0.50 M + 0.50 MSiO4: dG = +1.15 eV
  MO2 + 1.00 Si -> 1.00 M + 1.00 SiO2: dG = +2.40 eV
  MO2 + 2.00 Si -> 1.00 O2 + 1.00 MSi2: dG = +8.00 eV
  Si-MO2 tie line stable by minimization: True
Ti-like formation energies (eV/formula): SiO2 -7.6, MO2 -7.9, MSi2 -1.4
  MO2 + 3.00 Si -> 1.00 SiO2 + 1.00 MSi2: dG = -1.10 eV
  MO2 + 1.00 Si -> 1.00 M + 1.00 SiO2: dG = +0.30 eV
  MO2 + 2.00 Si -> 1.00 O2 + 1.00 MSi2: dG = +6.50 eV
  Si-MO2 tie line stable by minimization: False
Crossing of Si-MO2 and MSi2-SiO2, atomic fractions Si, M, O: 0.5000, 0.1667, 0.3333
  Hf-like: dG = +0.40 eV, gap = +0.0667 eV/atom, phases Si + MO2
  Ti-like: dG = -1.10 eV, gap = -0.1833 eV/atom, phases SiO2 + MSi2
Tuned tie (four phases only): G(MSi2) = -2.40 eV
Hf-like: bearable error in each compound energy = 0.075 eV
Smallest Hf-like reaction energy: 0.150 eV per MO2
Silicide activity below which it forms: 0.031
Rough entropy 1 k per MO2, heating 300 K: 0.026 eV per MO2
Rough interface change 1 J/m2, film 3 nm, 0.035 nm3 per MO2: 0.073 eV per MO2
Film thickness where this equals the margin: 1.5 nm
Rough SiO gas formation energy at 1 bar: -1.9 eV
  SiO2 + Si -> 2 SiO: dG = 3.80 eV, runs below 2.0e-07 Torr SiO
  MO2 + 4 Si -> MSi2 + 2 SiO: dG = 4.20 eV, runs below 2.0e-08 Torr SiO
10 Si + 10 MO2 + 1 O2 gives: 9.00 Si, 9.00 MO2, 1.00 MSiO4
MO2 + Si + O2 -> MSiO4: dG = -7.70 eV, runs above 1.2e-36 Torr O2
PASS
```
